The readings. Two J = 1 ← 0 frequencies, made for this exercise and rounded, are ν = 12182.3 MHz for ¹⁶O¹²C³²S and ν′ = 11884.4 MHz for ¹⁶O¹²C³⁴S, with independent standard errors σ = 0.1 MHz. Wanted are r₁ (O–C) and r₂ (C–S) of a rigid linear model of point masses, with the same lengths in both isotopologues. The masses, taken as error-free, are mO = 15.9949, mC = 12, mS = 31.9721 and mS′ = 33.9679 amu. The levels ħ²J(J + 1)/(2I) give I = h/(4π²ν), so I = 82.9694 and I′ = 85.0491 amu Å².

Why the centre of mass drops out. For masses mᵢ of total M at coordinates zᵢ, expanding the squares gives

Σ mᵢmⱼ(zᵢ − zⱼ)² = M Σ mᵢzᵢ² − (Σ mᵢzᵢ)²,

with each pair counted once on the left. The right side is M times the second moment about the centre of mass. A linear molecule with distances rᵢⱼ therefore has

I = (1/M) Σ mᵢmⱼrᵢⱼ².

The same identity for bent XY₂. With bond length r and angle t, each Y lies r sin(t/2) from the C₂ axis, so I(C₂) = 2mY r² sin²(t/2). Along that axis the two XY pairs are separated by r cos(t/2) and the YY pair by zero. The perpendicular in-plane axis through the centre of mass thus has I = (2mXmY/M) r² cos²(t/2).

Why Z is absent for XY₃Z. X and Z lie on the threefold axis. With XY length r and YXY angle t, the Y atoms form an equilateral triangle of side 2r sin(t/2), each lying 1/√3 of a side from the axis. Hence I∥ = 4mY r² sin²(t/2) = 2mY r²(1 − cos t).

Making the inversion linear. For OCS,

MI = mOmC r₁² + mCmS r₂² + mOmS(r₁ + r₂)².

Put m = mO + mC and f = mO/m. Then d = r₂ + f r₁ is the distance from S to the centre of mass of OC, and completing the square gives

I = μ₀r₁² + μd², with μ₀ = mOmC/m and μ = m mS/(m + mS).

Sulfur substitution changes μ to μ′ and leaves the rest. With D = μ′ − μ,

d² = (I′ − I)/D, r₁² = (μ′I − μI′)/(μ₀D), r₂ = d − f r₁.

The positive roots give the model's lengths, r₁ = 1.1601 Å and r₂ = 1.5599 Å.

The discarded sign. Reversing r₁ turns the OC unit round. The chain C–O–S with an O–S distance d − (1 − f)r₁ = 1.7255 Å fits both lines equally well, so the atom order is a premise.

How errors carry through. To first order δI = −I δν/ν, likewise for I′, and

δd = (δI′ − δI)/(2Dd),
δr₁ = (μ′δI − μδI′)/(2μ₀Dr₁),
δr₂ = δd − f δr₁.

With lengths in Å and frequencies in MHz,

δr₁ = −0.0156 δν + 0.0160 δν′,
δr₂ = 0.0126 δν − 0.0129 δν′.

Independent contributions add in quadrature: σ₁ = 0.0022 Å and σ₂ = 0.0018 Å. The divisor D is 2.8 % of μ, and the relative error of r₁ is 230 times that of ν.

What separate error bars hide. The covariance of r₁ and r₂ is σ² times the sum of the products of corresponding coefficients. Division by σ₁σ₂ gives the correlation -0.999992. Adding the two error equations before squaring gives the O···S distance as 2.7200 ± 0.0004 Å, better determined than either bond.

A common scale error is not amplified. Multiplying both frequencies by 1 + ε divides both moments by that factor, so each length changes by the fraction −ε/2 to first order.